\section*{Mean-Field Estimate of the Fractal Dimension in Dielectric-Breakdown Growth}

Consider a cluster growing on a $d$-dimensional lattice, with all lengths measured in lattice spacings. The cluster has outer radius $R$ and contains $N$ sites. A potential $\phi$ satisfies the Laplace equation outside it, vanishes on the cluster, and equals 1 on a surface whose distance from the rim is of order $R$. An empty site next to the cluster is one spacing from potential zero, so the field across that bond is numerically $\phi$, and the site is occupied at a rate
\begin{equation}
w=\phi^{\,p},\qquad p\ge 0 ,
\end{equation}
in units of the rate at $\phi=1$. This is the dielectric-breakdown model. For $p=1$ the rate is proportional to the flux of diffusing particles across one bond. This is the case of diffusion-limited aggregation apart from two local details. A site with several occupied neighbours passes flux across each of those bonds, but is counted here with the rate of a single one. Also, since the potential vanishes on the cluster itself, a particle is caught when it tries to step onto an occupied site, whereas in the usual rule it already stops on the first empty site next to the cluster. The fractal dimension $D$ is defined by $N\sim R^{D}$ for large $R$, where $\sim$ means that constant factors are dropped.

The estimate to be derived is
\begin{equation}
D=\frac{d^{2}+p}{d+p}. \label{main}
\end{equation}
It is not a theorem about the model. It follows from three hypotheses, for $d=2$, and for $d=3$ up to logarithms. First, the interior of the cluster is a bundle of thin, line-like branches with a typical spacing $\xi$, where $1\ll\xi\ll R$. Second, growth rates are computed from the coarse-grained potential, which ignores the concentration of the field at individual tips. Third, the spacing is fixed by a balance of growth activity, stated below.

The first hypothesis gives the mass. A cross-section perpendicular to the branches contains one branch per area $\xi^{d-1}$, and each branch contributes one site per unit length. The density is therefore $\xi^{-(d-1)}$, and
\begin{equation}
N\sim \frac{R^{d}}{\xi^{\,d-1}} . \label{mass}
\end{equation}
A spacing that stays finite as $R$ grows would give a compact object, $D=d$. A fractal requires $\xi$ to grow as a power of $R$.

The next quantity is the depth to which the potential penetrates the bundle. Let $z$ run along the branches, with $z<0$ inside, and write $\phi=f(\mathbf x)\,e^{z/\lambda}$, where $\mathbf x$ denotes the transverse coordinates. Since $\partial_z^2\phi=\phi/\lambda^2$, the Laplace equation requires
\begin{equation}
-\nabla_\perp^{2}f=\frac{f}{\lambda^{2}},\qquad f=0\ \text{on the branches}. \label{transverse}
\end{equation}
The lowest transverse mode has the largest $\lambda$ and dominates deep inside. In $d=2$ the branches are parallel lines, the lowest mode is $f=\sin(\pi x/\xi)$, and $\lambda=\xi/\pi$.

In $d=3$ each branch pierces a transverse cell of area $\xi^2$ at one point. Let $q=2\pi r\,\partial_r f$ be the flux into that point. Integrating (\ref{transverse}) over the periodic cell, with a small circle around the branch cut out, leaves only the flux through that circle:
\begin{equation}
q=\frac{1}{\lambda^{2}}\int f\,d^{2}x=\frac{\xi^{2}\bar f}{\lambda^{2}},
\end{equation}
where $\bar f$ is the cell average. Near the branch, $f\simeq (q/2\pi)\ln(r/b)$, with $b$ of the order of one lattice spacing. This form holds up to $r$ of order $\xi$, so $\bar f\simeq q\,[\ln\xi/(2\pi)+c]$ with $c$ constant to leading order in large $\xi$. Substitution gives
\begin{equation}
\lambda^{2}=\xi^{2}\left[\frac{\ln \xi}{2\pi}+c\right],\qquad d=3 . \label{log}
\end{equation}
The lattice eigenvalue problem gives $\lambda/\xi=0.7792$ at $\xi=32$ and $0.8463$ at $\xi=64$. The squares differ by $0.109$, against the predicted $\ln 2/(2\pi)=0.110$, and the larger cell gives $c=0.054$. This value still falls slowly with $\xi$, through a correction of order $1/\ln\xi$ that does not affect the limiting exponent. Thus $\lambda\sim\xi$ in two dimensions, and in three dimensions apart from the square root of a logarithm.

The potential at the rim follows by joining the inside to the outside. Take the rim as flat on the scale $\xi$, average over the transverse directions, and keep only the slowest inner mode. Then $\phi=\phi_{\rm r}e^{z/\lambda}$ for $z<0$ and $\phi=\phi_{\rm r}+gz$ for $z>0$. The condition $\phi=1$ at $z=R$ gives $g=(1-\phi_{\rm r})/R$, and continuity of the slope at $z=0$ gives $g=\phi_{\rm r}/\lambda$. Hence
\begin{equation}
\frac{\phi_{\rm r}}{\lambda}=\frac{1-\phi_{\rm r}}{R}
\quad\Longrightarrow\quad
\phi_{\rm r}=\frac{\lambda}{R+\lambda}\simeq\frac{\lambda}{R}\sim\frac{\xi}{R}. \label{rim}
\end{equation}
A rim curved on the scale $R$ changes the outer gradient by a constant factor, which does not affect the exponent.

In two dimensions this can be compared with the full solution for a comb of absorbing teeth at $x=0,\pm\xi,\dots$, occupying $y\le0$:
\begin{equation}
\phi=\frac{g\xi}{\pi}\,\mathrm{Re}\,\operatorname{arcosh}\!\left[e^{\pi(y+ix)/\xi}\right]. \label{comb}
\end{equation}
On a tooth the argument is real and lies between $-1$ and $1$, so the inverse hyperbolic cosine is imaginary and $\phi=0$. Far above, $\operatorname{arcosh}u\to\ln 2u$, so $\phi\to g(y+\xi\ln2/\pi)$, which has the required gradient $g$. Midway between two tips the argument is $i$. Because $\cosh(u+i\pi/2)=i\sinh u$, the potential there is
\begin{equation}
\phi_{\rm gap}=\frac{\operatorname{arsinh}(1)}{\pi}\,g\xi\simeq0.28\,g\xi ,
\end{equation}
again proportional to $\xi/R$ when $g\simeq1/R$. For $\xi=48$ and unit potential ten spacings $\xi$ above the tips, this expression gives $0.02745$. A direct solution on the lattice gives $0.02696$, which is 2\% lower.

The third hypothesis now enters. A void of linear size $\xi$ at the rim has $\xi^d$ sites. In the mean-field spirit they are all counted as equally available for growth, each at the rate $(\xi/R)^p$. A site standing out from the rim by a distance of order $R$ is unscreened: it sees a coarse-grained potential of order 1 and grows at a rate of order 1. The hypothesis is that the spacing settles where the total activity of one void equals that of one unscreened site:
\begin{equation}
\xi^{d}\left(\frac{\xi}{R}\right)^{p}=1 . \label{balance}
\end{equation}
The picture behind it is a restoring one. If $\xi$ is larger, the left side exceeds 1 and new branches fill the void before a single leader can get away. If $\xi$ is smaller, leaders outrun the filling and the structure opens up. This makes the balance plausible but does not derive it from the growth rule.

The left side of (\ref{balance}) increases with $\xi$, so there is one solution:
\begin{equation}
\xi^{d+p}=R^{p}\quad\Longrightarrow\quad \xi=R^{\,p/(d+p)} . \label{xi}
\end{equation}
Inserting this in (\ref{mass}) gives
\begin{align}
D&=d-(d-1)\frac{p}{d+p}
=\frac{d(d+p)-(d-1)p}{d+p}\nonumber\\
&=\frac{d^{2}+dp-dp+p}{d+p}=\frac{d^{2}+p}{d+p},
\end{align}
which is (\ref{main}). For $p=1$ it gives $D=5/3$ in the plane and $5/2$ in space.

At $p=0$ the potential plays no part, $\xi$ stays of order one spacing, and $D=d$. The derivative
\begin{equation}
\frac{dD}{dp}=\frac{(d+p)-(d^{2}+p)}{(d+p)^{2}}=-\frac{d(d-1)}{(d+p)^{2}}
\end{equation}
is negative, so a stronger preference for high fields thins the cluster. As $p\to\infty$, $\xi$ approaches $R$ as a power and $D\to1$: a single line. Within this estimate $D=1$ is not reached at any finite $p$.

The logarithm in (\ref{log}) delays the approach to the limit in three dimensions. Replacing $\xi/R$ in (\ref{balance}) by $\lambda/(R+\lambda)$ and measuring the slope of $\ln N$ between $R=10^{10}$ and $10^{12}$ gives $D=2.509$ for $p=1$ and $2.215$ for $p=2$, against $2.5$ and $2.2$. The sign follows from
\begin{equation}
\frac{d\ln\lambda}{d\ln\xi}=1+\delta,\qquad \delta=\frac{1}{2(\ln\xi+2\pi c)} ,
\end{equation}
which turns the exponent of $\xi$ into $p/[d+p(1+\delta)]$. The spacing then grows a little more slowly with $R$, the density falls more slowly, and $D$ comes out a little larger. The excess vanishes as $\ln\xi\to\infty$. In two dimensions, where there is no logarithm, the same calculation reproduces (\ref{main}) to within $10^{-4}$ for $p=0.5$, 1, 2 and 4.

In four dimensions the argument fails at the screening step. The transverse space is three-dimensional, and the potential around a branch tends to a constant as $1/r$ instead of growing logarithmically. The average is then $\bar f\simeq \gamma q$, with $\gamma$ set at the lattice scale. The cell has volume $\xi^3$, so $q=\xi^3\bar f/\lambda^2$ and $\lambda^2=\gamma\xi^3$. The lattice eigenvalues for $\xi=16$ and 32 give an exponent of $1.52$ for $\lambda$, close to $3/2$. Thin lines are then too sparse to screen at their own spacing. Keeping the other hypotheses, the balance $\xi^4(\xi^{3/2}/R)^p=1$ gives for $p=1$ the spacing $\xi=R^{2/11}$ and $D=4-6/11\simeq3.45$, instead of the $3.40$ of (\ref{main}).

The result also depends on how sites and fields are counted. Suppose that $\xi^s$ sites of a void are active and that the ratio of screened to unscreened rates is $(\xi/R)^{\chi p}$. With $\xi=R^x$ the balance reads $sx+\chi p(x-1)=0$, so
\begin{equation}
x=\frac{\chi p}{s+\chi p},\qquad
D=d-(d-1)x=\frac{sd+\chi p}{s+\chi p}. \label{general}
\end{equation}
Dividing numerator and denominator by $\chi$ shows that $D$ depends on $s$ and $\chi$ through the ratio $s/\chi$. Equation (\ref{main}) corresponds to $s/\chi=d$.

In two dimensions the true field at a tip differs from the coarse-grained one. One spacing above a tooth, (\ref{comb}) contains $\operatorname{arcosh}(e^{\pi/\xi})\simeq\sqrt{2\pi/\xi}$, so
\begin{equation}
\phi_{\rm tip}\simeq g\sqrt{\frac{2\xi}{\pi}}\sim\frac{\sqrt{\xi}}{R}.
\end{equation}
A lone needle of length $L\sim R$ centred at the origin has $\phi\propto\mathrm{Re}\,\operatorname{arcosh}(2(x+iy)/L)$. This is of order 1 at distances of order $L$, and one spacing beyond the end it is $\operatorname{arcosh}(1+2/L)\simeq2/\sqrt L\sim R^{-1/2}$. Lattice solutions give exponents of $0.487$ in $\xi$ for the comb tip and $-0.502$ in $L$ for the needle, against $1/2$ and $-1/2$. For the needle the quantity measured is the flux into the end site as a share of the total flux, which scales with $L$ in the same way as the potential next to the end. The ratio of the two potentials is $(\xi/R)^{1/2}$, which means $\chi=1/2$.

For $d=2$ and $p=1$, using $\chi=1/2$ with $s=2$ raises $D$ from $1.67$ to $1.80$. Counting just the sites along one branch segment, $s=1$ with $\chi=1$, lowers it to $1.50$. Making both changes returns $1.67$. This agreement is no proof, because $\chi=1/2$ describes tips while $s=1$ counts sites along the sides. It does show that two simplifications of the mean-field argument can offset each other.

Direct growth gives an outside comparison. Clusters of 400 sites were grown on the square lattice in an unbounded plane, with the lattice potential solved anew after every added site. $D$ was taken as the inverse of the mean slope of $\ln R_{\rm g}$ against $\ln N$ from 40 sites up, where $R_{\rm g}$ is the radius of gyration. Six runs for each $p$ gave, with standard errors,
\begin{equation}
\begin{array}{c|cccc}
p & 0 & 1 & 2 & 4\\ \hline
\text{grown} & 2.28\pm0.09 & 1.74\pm0.06 & 1.42\pm0.05 & 1.10\pm0.02\\
\text{estimate (\ref{main})} & 2.00 & 1.67 & 1.50 & 1.33
\end{array}
\end{equation}
The value above 2 at $p=0$ cannot be a true dimension in the plane. It is an effect of size: 200 potential-free clusters over the same range give $2.23$, while four clusters fitted from 2000 to 30000 sites give $2.03$. The other columns are likewise effective exponents, and their size bias has not been measured. At $p=1$ and $p=2$ the estimate lies within two standard errors of the grown values. At $p=1$ so does the alternative $1.80$, but at $p=2$ the same choice, $s=2$ with $\chi=1/2$, gives $1.67$, about five standard errors too high. The choice $s=1$ with $\chi=1/2$ gives the same $D$ as (\ref{main}) for every $p$ in the plane, so these clusters cannot single out the closure (\ref{balance}). At $p=4$ the estimate is too high by $0.24$, about eleven standard errors. For clusters of this size the mean-field balance thus gives the right trend and values near the grown ones at $p=1$ and $p=2$, but too large a dimension at $p=4$, the tested case in which the rate law favours high fields most strongly. Values of $p$ between 0 and 1 were not tested.

In epitaxy the case $d=2$, $p=1$ is a simplified model of a one-layer island whose atoms diffuse over the terrace and stick where they first touch. Take rough values in the regime of silver on Pt(111) near 110 K: site spacing $0.28$ nm, terrace barrier $0.16$ eV, attempt rate $10^{13}\ \mathrm{s^{-1}}$ and flux $10^{-3}$ monolayers per second. Let the island radius be 5 nm and the radius of its capture area 8 nm. Then $R=5.0/0.28=17.9$ sites and, with all unknown prefactors set to 1,
\begin{align}
\xi&=17.9^{1/3}=2.6\ \text{sites}=0.73\ \text{nm},\\
N&=17.9^{5/3}\simeq 122\ \text{atoms}.
\end{align}
The scaling density with unit prefactor is $1/\xi=0.38$. This is not the true filling: a disc of radius 5 nm on a triangular lattice holds about 1160 sites, of which 122 atoms occupy about a tenth. Using the grown exponent $1.74$ instead would give 151 atoms. Since $R$ is only about 18 site spacings, the scaling range is little more than a decade, and with $\xi=2.6$ and $R/\xi=6.8$ the condition $1\ll\xi\ll R$ is barely met. These numbers indicate sizes rather than precise predictions.

The same values show what the model leaves out. On a triangular lattice the capture area holds $\pi(8.0)^2/[(\sqrt3/2)(0.28)^2]\simeq2960$ sites, so about $3.0$ atoms arrive per second and an island of 122 atoms takes $122/2.96\simeq41$ s to grow. This time is proportional to the atom number and carries the same unknown prefactor, as does the nucleation count below. The terrace hop rate is $4.7\times10^5\ \mathrm{s^{-1}}$. The front speed times $R$, divided by the diffusivity, is $4\times10^{-5}$, so treating the adatom field as static is well justified. As a rough adatom density for the whole growth, take the flux times the squared capture radius (in sites) divided by four times the diffusivity, or $1.7\times10^{-6}$ per site. Around an absorbing disc of the final radius the average density is about four times lower. Taking the rate of meetings per site as the hop rate times the density squared, and counting every meeting of two adatoms as a new nucleus, gives roughly $0.2$ further nucleations in the capture area during growth. This is an order of magnitude only, since the adatom density is higher while the island is still small.

Direct deposition inside the envelope matters more. Its share of the flux reaches $(5/8)^2=0.39$ at the end. Because $R^2\propto N^{6/5}$ and $N$ grows linearly in time, the average share is $0.39/(1+6/5)\simeq0.18$. Nearly a fifth of the atoms therefore land inside the envelope, and those that do not diffuse out again before sticking bypass the screening at the rim. The other atoms land throughout the terrace between the rim and the capture radius, whereas the model supplies them all from a distant surface.

The model also assumes that atoms stay where they first stick. Let the arrivals be shared among $R/\xi\simeq6.8$ branches. With a single edge barrier of $0.30$ eV, an assumed round value standing in for several different edge processes, and the same attempt rate, an atom makes $0.42$ edge hops between successive arrivals on a branch at 110 K, and about 54 at 130 K with all other settings held fixed. In the second case thin branches should not be expected. The count also depends exponentially on the assumed barrier: $0.25$ eV instead of $0.30$ eV would already give about 80 hops at 110 K. Whether atoms stay where they first touch must therefore be settled from the actual edge processes of each metal, and the numbers here do not establish it for silver on Pt(111). If the branches thicken to a width $b_{\rm w}$ and blocks of that width take the role of single sites, then $N=b_{\rm w}^2(R/b_{\rm w})^{5/3}=b_{\rm w}^{1/3}R^{5/3}$. A width of two sites raises the atom number by 26\% and leaves $D$ unchanged, while shortening a fractal range that is already small. Most of the values quoted here are collected in the numerical output that follows.

\section*{Table of computed values}
\begin{verbatim}
screening length/spacing, d=2, spacing 32: 0.3186
screening length/spacing, d=3, spacing 32: 0.7792
screening length/spacing, d=3, spacing 64: 0.8463
d=3 constant c in lam^2/xi^2 = ln(xi)/(2 pi)+c: 0.0544
d=4 exponent of screening length in spacing: 1.521
comb mid-gap potential, spacing 48, lattice: 0.02696
comb mid-gap potential, spacing 48, conformal: 0.02745
comb tip potential exponent in spacing: 0.487
lone needle tip flux exponent in length: -0.502
d=2 p=0.5: D formula 1.8000, D from full balance 1.8000
d=2 p=1: D formula 1.6667, D from full balance 1.6667
d=2 p=2: D formula 1.5000, D from full balance 1.5000
d=2 p=4: D formula 1.3333, D from full balance 1.3334
d=3 p=1: D formula 2.5000, D from full balance 2.5092
d=3 p=2: D formula 2.2000, D from full balance 2.2152
d=4 p=1: D formula 3.4000, D with true line screening 3.4545
d=2 p=1 variant s=2 chi=1: D = 1.6667
d=2 p=1 variant s=1 chi=1: D = 1.5000
d=2 p=1 variant s=2 chi=0.5: D = 1.8000
d=2 p=1 variant s=1 chi=0.5: D = 1.6667
grown clusters: 400 sites, 6 runs per p, fit from 40 sites up
d=2 p=0: D grown 2.280 +- 0.089 (standard error), formula 2.000
d=2 p=1: D grown 1.741 +- 0.064 (standard error), formula 1.667
d=2 p=2: D grown 1.416 +- 0.047 (standard error), formula 1.500
d=2 p=4: D grown 1.097 +- 0.022 (standard error), formula 1.333
p=0 without potential, 40 to 400 sites, 200 runs: D 2.227
p=0 without potential, 2000 to 30000 sites, 4 runs: D 2.033
largest relative flux-law error in growth solver: 1.1e-13
island: site spacing 0.28 nm, radius 5.0 nm, capture radius 8.0 nm
island: flux 0.001 monolayer/s, attempt rate 1e+13 1/s
island: terrace barrier 0.16 eV, edge barrier 0.30 eV
radius in sites: 17.86
branch spacing: 2.61 sites = 0.73 nm
atoms in island (unit prefactor): 122
filling a/xi inside envelope: 0.383
atoms if D is the grown value: 151
number of branches R/xi: 6.8
sites in capture area: 2961
arrival rate per island: 2.96 1/s
growth time: 41 s
terrace hop rate at 110 K: 4.67e+05 1/s
edge hops per arrival on a branch at 110 K: 0.42
edge hops per arrival on a branch at 130 K: 54.05
final share of flux landing inside envelope: 0.39
front speed x radius / diffusivity: 4.0e-05
adatom density estimate: 1.7e-06 per site
further nucleations during growth (estimate): 0.17
\end{verbatim}
